# Counting Eigenvalues Below an Energy with the Löwdin-Partitioned Effective Hamiltonian: a numerical check

```python
# Result under test, for a Hermitian H split into kept (A) and eliminated (B) orbitals:
#   N(H;E) = N(H_BB;E) + n_minus(H_eff(E) - E),  E not an eigenvalue of H_BB,
#   H_eff(E) = H_AA + H_AB (E - H_BB)^(-1) H_BA.
# N(M;E): number of eigenvalues of M strictly below E; n_minus(M) = N(M;0).
# Also tested: equality of kernel dimensions, Sylvester's law, the block factorisation,
# monotonicity of H_eff, behaviour across poles, and errors of a frozen H_eff.
# Energies of the worked example are in eV.
import numpy as np
from scipy.linalg import null_space

rng = np.random.default_rng(7)


def dagger(M):
    return M.conj().T


def random_complex(rows, cols):
    return rng.normal(size=(rows, cols)) + 1j * rng.normal(size=(rows, cols))


def random_hermitian(n):
    M = random_complex(n, n)
    return (M + dagger(M)) / 2


def blocks(H, n_kept):
    return H[:n_kept, :n_kept], H[:n_kept, n_kept:], H[n_kept:, n_kept:]


def effective(H, n_kept, E):
    A, C, B = blocks(H, n_kept)
    return A + C @ np.linalg.solve(E * np.eye(len(B)) - B, dagger(C))


def count_below(M, E, tol=0.0):
    return int(np.sum(np.linalg.eigvalsh(M) < E - tol))


def partition_count(H, n_kept, E):
    B = blocks(H, n_kept)[2]
    n_B = count_below(B, E)
    n_minus = count_below(effective(H, n_kept, E) - E * np.eye(n_kept), 0.0)
    return n_B, n_minus


# --- Theorem on random complex matrices, weak to strong coupling ---
random_cases = 0
for trial in range(600):
    n_kept, n_elim = rng.integers(1, 6, size=2)
    H = random_hermitian(n_kept + n_elim)
    strength = rng.choice([0.05, 1.0, 5.0])
    H[:n_kept, n_kept:] *= strength
    H[n_kept:, :n_kept] *= strength
    E = rng.uniform(-4, 4)
    levels = np.concatenate([np.linalg.eigvalsh(H),
                             np.linalg.eigvalsh(H[n_kept:, n_kept:])])
    if np.min(abs(levels - E)) < 1e-6:   # sign may be unreliable in floating point
        continue
    assert sum(partition_count(H, n_kept, E)) == count_below(H, E)
    random_cases += 1
assert random_cases > 550

# --- E equal to a doubly degenerate eigenvalue of H: strict count and kernel ---
E_deg = 0.4
U = np.linalg.qr(random_complex(7, 7))[0]
H = U @ np.diag([-2.0, -1.0, E_deg, E_deg, 1.0, 2.0, 3.0]) @ dagger(U)
H = (H + dagger(H)) / 2
shifted = np.linalg.eigvalsh(effective(H, 3, E_deg) - E_deg * np.eye(3))
assert np.sum(abs(shifted) < 1e-8) == 2
assert count_below(H[3:, 3:], E_deg) + np.sum(shifted < -1e-8) == 2

# --- Sylvester's law for a singular indefinite matrix ---
M = np.diag([-2.0, -1.0, 0.0, 1.0, 3.0])
for trial in range(20):
    X = random_complex(5, 5)
    w = np.linalg.eigvalsh(dagger(X) @ M @ X)
    assert np.sum(w < -1e-10) == 2 and np.sum(abs(w) <= 1e-10) == 1

# --- Block factorisation of H - E ---
H, E = random_hermitian(6), 0.37
A, C, B = blocks(H, 2)
L = np.eye(6, dtype=complex)
L[:2, 2:] = C @ np.linalg.inv(B - E * np.eye(4))
D = np.zeros((6, 6), dtype=complex)
D[:2, :2] = effective(H, 2, E) - E * np.eye(2)
D[2:, 2:] = B - E * np.eye(4)
assert np.allclose(L @ D @ dagger(L), H - E * np.eye(6), atol=1e-9)

# --- Crossing an eliminated level b of multiplicity m ---
b, m, n_kept = 0.3, 3, 3
other = np.array([-1.2, 1.7])
pole_results = []
for rank, extra in [(0, 0), (1, 0), (1, 1), (2, 0)]:
    if rank == 0:
        G = np.zeros((m, n_kept), dtype=complex)
    else:
        G = random_complex(m, rank) @ random_complex(rank, n_kept)
    F = random_complex(len(other), n_kept)      # coupling to the other levels
    A = random_hermitian(n_kept)
    K = null_space(G, rcond=1e-10)              # kept states blind to the level b
    regular = A - b * np.eye(n_kept) - dagger(F) @ np.diag(1 / (other - b)) @ F
    if extra:                                   # force one kernel vector inside K
        w, u = np.linalg.eigh(dagger(K) @ regular @ K)
        q = K @ u[:, :1]
        A = A - w[0] * q @ dagger(q)
    H_BA = np.vstack([G, F])
    H_BB = np.diag(np.concatenate([np.full(m, b), other]))
    H = np.block([[A, dagger(H_BA)], [H_BA, H_BB]])
    nullity = int(np.sum(abs(np.linalg.eigvalsh(H) - b) < 1e-9))
    assert nullity == m - rank + extra
    delta = 1e-5
    change = (partition_count(H, n_kept, b + delta)[1]
              - partition_count(H, n_kept, b - delta)[1])
    assert change == extra - rank
    pole_results.append((rank, extra, nullity, change))
    if rank == 0:                               # invisible pole, pseudo-inverse used
        assert (count_below(H, b, 1e-9)
                == count_below(H_BB, b, 1e-9) + count_below(regular, 0.0))

# --- Worked example: chain with two kept and two eliminated orbitals ---
hop, mix, offset = 0.5, 0.3, 1.0
level_1, level_2 = -3.0, 3.0
c11, c12, c21, c22 = 1.0, 0.5, 0.5, 0.4


def chain(k):
    kept = np.array([[-2 * hop * np.cos(k), mix],
                     [mix, offset + 2 * hop * np.cos(k)]])
    coupling = np.array([[c11, c12], [c21, c22 * (1 + np.exp(1j * k))]])
    return np.block([[kept, dagger(coupling)],
                     [coupling, np.diag([level_1, level_2])]])


H0 = chain(0.0)
exact = np.linalg.eigvalsh(H0)
print("Chain model, energies in eV, k in radians")
print(f"hop {hop}, mix {mix}, offset {offset}")
print(f"eliminated levels {level_1}, {level_2}")
print(f"couplings c11 {c11}, c12 {c12}, c21 {c21}, c22 {c22}")
print("H at k=0 (order a1 a2 b1 b2), eV:")
for row in H0.real:
    print("  " + " ".join(f"{x:7.3f}" for x in row))
print("eigenvalues of H, eV: " + " ".join(f"{x:.4f}" for x in exact))

E_hand = 1.0
Heff = effective(H0, 2, E_hand)
print(f"Hand example at E = {E_hand} eV:")
print(f"  1/(E-b1), 1/(E-b2) = {1/(E_hand-level_1):.4f}, "
      f"{1/(E_hand-level_2):.4f} 1/eV")
print(f"  H_eff 11, 12, 22 = {Heff[0,0].real:.4f}, "
      f"{Heff[0,1].real:.4f}, {Heff[1,1].real:.4f} eV")
print("  eigenvalues of H_eff-E = "
      + ", ".join(f"{x:.4f}" for x in np.linalg.eigvalsh(Heff) - E_hand) + " eV")

print("E(eV) | eig of H_eff-E (eV) | N_B + n_minus = sum | direct")
for E in [-4.0, -3.2, -3.01, -2.99, -2.0, 1.0, 2.5, 2.99, 3.01, 3.2, 4.0]:
    w = np.linalg.eigvalsh(effective(H0, 2, E)) - E
    n_B, n_minus = partition_count(H0, 2, E)
    direct = count_below(H0, E)
    assert n_B + n_minus == direct
    print(f"{E:6.2f} | {w[0]:9.3f} {w[1]:9.3f} | "
          f"{n_B} + {n_minus} = {n_B+n_minus} | {direct}")

# Monotonicity: finite difference against the derivative formula
step = 1e-4
numeric = (effective(H0, 2, E_hand + step) - effective(H0, 2, E_hand - step)) / (2 * step)
A, C, B = blocks(H0, 2)
R = np.linalg.inv(E_hand * np.eye(2) - B)
slope = -C @ R @ R @ dagger(C)
assert np.allclose(numeric, slope, atol=1e-6)
assert np.max(np.linalg.eigvalsh(numeric)) < 1e-6
print("eigenvalues of dH_eff/dE at 1 eV: "
      + ", ".join(f"{x:.4f}" for x in np.linalg.eigvalsh(slope)))

# Freezing H_eff at E0, inside the pole-free window between the two levels
E0 = 0.0
frozen = effective(H0, 2, E0)
frozen_levels = np.linalg.eigvalsh(frozen)
true_levels = exact[(exact > level_1) & (exact < level_2)]
assert len(true_levels) == 2 and true_levels[0] < E0 < true_levels[1]
assert frozen_levels[0] < true_levels[0] and frozen_levels[1] > true_levels[1]
assert count_below(B, E0) + count_below(frozen, E0) == count_below(H0, E0)
print(f"H_eff frozen at E0 = {E0} eV:")
for j, expected_error in [(0, 1), (1, -1)]:
    E = (frozen_levels[j] + true_levels[j]) / 2
    frozen_count = count_below(B, E) + count_below(frozen, E)
    direct = count_below(H0, E)
    assert frozen_count - direct == expected_error
    print(f"  true {true_levels[j]:.4f}, frozen {frozen_levels[j]:.4f} eV; "
          f"at {E:.4f} eV count {frozen_count}, true {direct}")

# Average over the Brillouin zone
n_k, E_band = 200, 1.2
totals = np.zeros(4)
for k in (np.arange(n_k) + 0.5) * 2 * np.pi / n_k:
    Hk = chain(k)
    assert np.min(abs(np.linalg.eigvalsh(Hk) - E_band)) > 1e-9
    n_B, n_minus = partition_count(Hk, 2, E_band)
    direct = count_below(Hk, E_band)
    assert n_B + n_minus == direct
    totals += [n_B, n_minus, direct, n_B + count_below(effective(Hk, 2, E0), E_band)]
totals /= n_k
print(f"States per cell and spin below {E_band} eV, {n_k} k points:")
print(f"  N_B {totals[0]:.3f}, n_minus {totals[1]:.3f}, "
      f"sum {totals[0]+totals[1]:.3f}")
print(f"  direct {totals[2]:.3f}, frozen at E0 {totals[3]:.3f}")

print(f"Pole of multiplicity m = {m}: r, d, dim ker(H-b), change of n_minus")
for result in pole_results:
    print("  " + ", ".join(str(x) for x in result))
print(f"random matrices tested: {random_cases}")
print("PASS")
```

It prints:

```
Chain model, energies in eV, k in radians
hop 0.5, mix 0.3, offset 1.0
eliminated levels -3.0, 3.0
couplings c11 1.0, c12 0.5, c21 0.5, c22 0.4
H at k=0 (order a1 a2 b1 b2), eV:
   -1.000   0.300   1.000   0.500
    0.300   2.000   0.500   0.800
    1.000   0.500  -3.000   0.000
    0.500   0.800   0.000   3.000
eigenvalues of H, eV: -3.4457 -0.6969 1.6023 3.5404
Hand example at E = 1.0 eV:
  1/(E-b1), 1/(E-b2) = 0.2500, -0.5000 1/eV
  H_eff 11, 12, 22 = -0.8750, 0.2250, 1.7425 eV
  eigenvalues of H_eff-E = -1.8942, 0.7617 eV
E(eV) | eig of H_eff-E (eV) | N_B + n_minus = sum | direct
 -4.00 |     1.946     5.676 | 0 + 0 = 0 | 0
 -3.20 |    -3.535     4.541 | 0 + 1 = 1 | 1
 -3.01 |  -122.271     4.143 | 0 + 1 = 1 | 1
 -2.99 |     4.096   127.736 | 1 + 0 = 1 | 1
 -2.00 |     1.733     4.339 | 1 + 0 = 1 | 1
  1.00 |    -1.894     0.762 | 1 + 1 = 2 | 2
  2.50 |    -3.896    -1.657 | 1 + 2 = 3 | 3
  2.99 |   -90.426    -3.346 | 1 + 2 = 3 | 3
  3.01 |    -3.394    87.582 | 2 + 1 = 3 | 3
  3.20 |    -3.765     3.017 | 2 + 1 = 3 | 3
  4.00 |    -4.779    -1.152 | 2 + 2 = 4 | 4
eigenvalues of dH_eff/dE at 1 eV: -0.2840, -0.0166
H_eff frozen at E0 = 0.0 eV:
  true -0.6969, frozen -0.7917 eV; at -0.7443 eV count 2, true 1
  true 1.6023, frozen 1.9117 eV; at 1.7570 eV count 2, true 3
States per cell and spin below 1.2 eV, 200 k points:
  N_B 1.000, n_minus 1.490, sum 2.490
  direct 2.490, frozen at E0 2.270
Pole of multiplicity m = 3: r, d, dim ker(H-b), change of n_minus
  0, 0, 3, 0
  1, 0, 2, -1
  1, 1, 3, 0
  2, 0, 1, -2
random matrices tested: 600
PASS
```
